\section*{Why the mean resonance width is not linear in the transmissions}

\section{What the linear estimate counts}

\textbf{Q:} I have a chaotic cavity with mean level spacing $D$ and $M$ open channels of transmission $T_c$. An electron that fills the cavity uniformly strikes each channel at the rate $D/h$ and leaves with probability $T_c$. Multiplying the escape rate by $\hbar$ gives the mean resonance width,
\begin{equation}
\Gamma_{\rm lin}=\frac{D}{2\pi}\sum_{c=1}^{M}T_c .
\label{lin}
\end{equation}
I use this at any coupling. What could be wrong with it?

\textbf{A:} The escape rate is right for the state you describe, once any brief transient at the contacts has passed. The doubtful step is the last one, where the loss rate of a uniformly filled cavity becomes the average of the widths of its resonances. A model with discrete time steps separates the two.

Let the state inside be a vector $v$ with $N$ components, the first $M$ of which face the channels. In one step the contacts multiply it by $R={\rm diag}(\sqrt{1-T_1},\dots,\sqrt{1-T_M},1,\dots,1)$, and a random unitary matrix $U$ then scrambles it. Without openings $U$ has $N$ eigenphases on a circle of length $2\pi$, so in phase units (energy times step time over $\hbar$) $D=2\pi/N$.

For a uniformly filled cavity each $|v_j|^2$ averages to $1/N$. Since $U$ preserves the norm, the mean loss in the first step is
\begin{equation}
1-\langle|URv|^2\rangle=1-\frac{{\rm tr}\,R^2}{N}=\frac1N\sum_cT_c=\frac{D}{2\pi}\sum_cT_c .
\label{loss}
\end{equation}
That is your formula. With $N=40$, $T_1=0.60$ and $T_2=0.95$ it gives $0.03875$; an average over 40\,000 random starting vectors gave $0.03882$.

\textbf{Q:} And the resonances of the same model?

\textbf{A:} They are the eigenvectors of $A=UR$. An eigenvector with eigenvalue $z_n$ keeps the fraction $|z_n|^2=e^{-\Gamma_n}$ of its norm in each step. To compare with (\ref{loss}), write $A=Q(\Lambda+B)Q^\dagger$, where $Q$ is unitary, $\Lambda$ holds the $z_n$ on its diagonal and $B$ is strictly upper triangular. Every square matrix has such a Schur form. The cross terms between $\Lambda$ and $B$ have no trace, so
\begin{align}
{\rm tr}A^\dagger A&=\sum_n|z_n|^2+\sum_{i<j}|B_{ij}|^2,\\
\frac1N\sum_n\left(1-e^{-\Gamma_n}\right)&=\frac1N\sum_cT_c+\frac1N\sum_{i<j}|B_{ij}|^2 .
\label{schur}
\end{align}
The second line follows from ${\rm tr}A^\dagger A=N-\sum_cT_c$. The matrix $B$ vanishes when the resonance states are mutually orthogonal. In an open cavity they generally are not, and the resonances then lose more per step, on average, than the uniform filling does. Because $\Gamma_n\ge1-e^{-\Gamma_n}$, the mean width cannot lie below (\ref{lin}) in this model.

\section{The mean width}

\textbf{Q:} Then what is the mean width, in terms of the $T_c$?

\textbf{A:} Let us derive it for a general cavity. I take the time factor $e^{-iEt/\hbar}$, so that a pole of the scattering matrix at $E_n-i\Gamma_n/2$ decays in probability as $e^{-\Gamma_nt/\hbar}$. Four assumptions enter:
\begin{itemize}
\item $S(E)$ is unitary on the real axis and, by causality, analytic and bounded above it.
\item The energy average $\langle S\rangle$ is diagonal, meaning no direct path between channels. The transmission is defined by $T_c=1-|\langle S_{cc}\rangle|^2$.
\item The pole statistics and the $T_c$ are constant over an energy window much wider than $D$ and the widths that matter.
\item Phases are measured at the contacts, so $S$ carries no extra delay from a piece of lead.
\end{itemize}

First, average $S$ over energy with a Lorentzian of half width $\eta$. Closing the contour in the upper half-plane picks up the pole of the Lorentzian at $E+i\eta$:
\begin{equation}
\int dE'\,\frac{\eta/\pi}{(E'-E)^2+\eta^2}\,S(E')=S(E+i\eta).
\end{equation}
When $\eta$ exceeds $D$ and the relevant widths by far, the average covers many resonances and stops fluctuating. Then $S(E+i\eta)\to\langle S\rangle$ and
\begin{equation}
\ln|\det S(E+i\eta)|\to\sum_c\ln|\langle S_{cc}\rangle|=\frac12\sum_c\ln(1-T_c).
\label{left}
\end{equation}

Second, express the same quantity by the poles. Continuing $S^\dagger S=1$ off the real axis gives $S(E^*)^\dagger S(E)=1$, so $\det S(E)=1/[\det S(E^*)]^*$. Each pole at $E_n-i\Gamma_n/2$ is therefore mirrored by a zero at $E_n+i\Gamma_n/2$, and
\begin{equation}
|\det S(E)|=\prod_n\left|\frac{E-E_n-i\Gamma_n/2}{E-E_n+i\Gamma_n/2}\right| .
\label{product}
\end{equation}

At height $\eta$, with $x=E-E_n$, $a=\eta-\Gamma_n/2$ and $b=\eta+\Gamma_n/2$, one factor contributes
\begin{equation}
I=\frac12\int_{-\infty}^{\infty}dx\,\ln\frac{x^2+a^2}{x^2+b^2}.
\end{equation}
Its derivative for $a>0$ is $\partial I/\partial a=\int dx\,a/(x^2+a^2)=\pi$. The integral is even in $a$ and vanishes at $a=b$, so
\begin{equation}
I=\pi(|a|-b)=-\pi\min(\Gamma_n,2\eta).
\end{equation}
To see the last form, take $\eta>\Gamma_n/2$, which gives $-\pi\Gamma_n$; the opposite case gives $-2\pi\eta$. There are $1/D$ poles per unit energy, hence
\begin{equation}
\langle\ln|\det S(E+i\eta)|\rangle=-\frac{\pi}{D}\,\langle\min(\Gamma,2\eta)\rangle .
\label{capped}
\end{equation}
Now raise $\eta$ above the relevant widths. The cap drops out, and equating (\ref{capped}) with (\ref{left}) gives the Moldauer--Simonius formula:
\begin{equation}
\langle\Gamma\rangle=-\frac{D}{2\pi}\sum_c\ln(1-T_c).
\label{ms}
\end{equation}

\textbf{Q:} You averaged a logarithm. Can I see this without leaning on statistics?

\textbf{A:} The step model gives it for each single matrix. Since $|\det U|=1$,
\begin{equation}
\prod_n|z_n|=|\det(UR)|=\prod_c\sqrt{1-T_c}.
\end{equation}
Taking $-2\ln$ of both sides gives $\sum_n\Gamma_n=-\sum_c\ln(1-T_c)$. Dividing by $N=2\pi/D$ reproduces (\ref{ms}).

For the matrix used above, averaging the scattering matrix over phase returned $T=0.6000$ and $0.9500$, so the $T_c$ in $R$ are the ones defined by $\langle S\rangle$. The eigenvalues gave $\langle\Gamma\rangle/D=0.6226$. The formula gives $(0.916+2.996)/2\pi=0.6226$, and yours gives $1.55/2\pi=0.2467$. The capped relation (\ref{capped}) was tested on the same matrix with $\eta$ at half the median width: both sides came out as $-1.0409$.

\section{A case solvable by hand}

\textbf{Q:} Where does the logarithm come from physically?

\textbf{A:} Take one channel and equally spaced levels,
\begin{equation}
S=\frac{1-iK}{1+iK},\qquad K=\kappa\cot\frac{\pi E}{D},
\end{equation}
with coupling strength $\kappa>0$. Put $\lambda=e^{2\pi iE/D}$, so that $\cot(\pi E/D)=i(\lambda+1)/(\lambda-1)$. Then
\begin{align}
S&=\frac{(\lambda-1)+\kappa(\lambda+1)}{(\lambda-1)-\kappa(\lambda+1)}
=\frac{r-\lambda}{1-r\lambda},\qquad r=\frac{1-\kappa}{1+\kappa},\\
&=r-(1-r^2)\left(\lambda+r\lambda^2+r^2\lambda^3+\dots\right).
\label{trips}
\end{align}
Each factor $\lambda$ is a delay by $t=h/D$, the time of one round trip. The first term is prompt reflection, and each further trip multiplies the amplitude inside by $r$. Averaging over energy removes all powers of $\lambda$, so $\langle S\rangle=r$ and $1-T=r^2$.

The probability inside is thus multiplied by $1-T$ per trip. The poles, at $r\lambda=1$, say the same: $|\lambda|=e^{\pi\Gamma/D}=1/|r|$, or
\begin{equation}
e^{-\Gamma t/\hbar}=1-T,\qquad \Gamma=-\frac{D}{2\pi}\ln(1-T)=\frac D\pi\ln\left|\frac{1+\kappa}{1-\kappa}\right| .
\end{equation}
The linear estimate puts the loss of one trip, $T$, in place of the exponent $-\ln(1-T)$. For $\kappa=0.5$ we have $T=0.8889$; a numerical root search gave $\Gamma/D=0.3497$, against $0.1415$ from the linear estimate.

At $\kappa=1$ nothing survives the first trip. An exponential that vanishes after a finite time has infinite width, and the pole has moved off to infinity.

\textbf{Q:} When may I keep my formula?

\textbf{A:} When each $T_c$ is small. Expanding, $-\ln(1-T)=T+T^2/2+\dots$, so for equal channels the ratio of (\ref{ms}) to (\ref{lin}) is $1+T/2+\dots$. The linear value is 10\% below the logarithmic one at $T=0.193$.

The number of channels drops out of this ratio. A hundred channels with $T=0.1$ make resonances that overlap, since $\langle\Gamma\rangle>D$, and yet your formula is low by only about 5\%. For a cavity with a single channel of $T=0.95$ it is low by a factor of 3.2. The transmission per channel decides, and overlap does not.

\section{Near perfect coupling}

\textbf{Q:} In a random cavity the levels are not equally spaced. Do all the widths run off to infinity as $T\to1$?

\textbf{A:} No. The mean grows through a long tail. Set $T_c=1$ in the step model, with $U$ drawn without time-reversal symmetry. Then $\langle S\rangle=0$, and $S$ is a sum over the number $n$ of steps spent inside, $S_{ab}(\varphi)=\sum_{n\ge1}S^{(n)}_{ab}e^{in\varphi}$.

At height $\eta$ each term gains $e^{-n\eta}$. Averaging over $\varphi$ removes the cross terms. A scrambled state returns to a given channel with probability about $1/N$ per step, as long as little has leaked out. Therefore, for $D\ll\eta\ll1$,
\begin{equation}
\langle|S_{ab}(\varphi+i\eta)|^2\rangle\approx\frac1N\sum_{n\ge1}e^{-2\eta n}\approx\frac{1}{2\eta N}=\frac{D}{4\pi\eta}.
\label{strength}
\end{equation}
For $M=2$, $N=300$ and $\eta=0.05$, twenty matrices gave $0.891$ times this value. Two corrections lower it. Replacing the sum by $1/2\eta$ overestimates by a relative amount $\eta=0.05$, and leakage at the rate $M/N$ changes $2\eta$ to $2\eta+M/N$, a relative reduction of about $M/(2\eta N)=0.07$. Together they predict about $0.89$. The sampling noise of twenty matrices is a few percent, so the agreement confirms the rough size of the shortfall and not its last digit.

All $M^2$ elements thus shrink as $\eta^{-1/2}$. I assume that the shape of their joint distribution no longer changes with $\eta$, which is plausible when many terms add up. Then
\begin{equation}
\langle\ln|\det S|\rangle={\rm const}-\frac M2\ln\eta .
\end{equation}
Differentiate (\ref{capped}) with respect to $\eta$. Raising the cap $2\eta$ affects the poles above it, so $d\langle\min(\Gamma,2\eta)\rangle/d\eta=2P(\Gamma>2\eta)$, and
\begin{equation}
-\frac{M}{2\eta}=-\frac{2\pi}{D}P(\Gamma>2\eta)
\quad\Rightarrow\quad
P(\Gamma>x)\approx\frac{MD}{2\pi x}.
\label{tail}
\end{equation}
This tail was tested by counting. For $M=2$ there should be $NP=2/x$ widths above $x$, hence $2/0.2-2/0.4=5$ between $0.2$ and $0.4$ in phase units. At $N=80$, 200 matrices gave $5.095$ on average.

The mean of such a distribution has no finite limit. Counting each width only up to a cap $X$, a doubling of the cap adds
\begin{equation}
\int_X^{2X}P(\Gamma>x)\,dx=\frac{MD}{2\pi}\ln2 .
\end{equation}
Most resonances keep ordinary widths while the mean creeps upward.

\textbf{Q:} And for $T$ slightly below one?

\textbf{A:} The tail then ends. The fluctuating part of $S$ passes a contact twice, which reduces (\ref{strength}) by about $T^2$. Summed over $M$ channels it falls to the constant $|\langle S_{cc}\rangle|^2=1-T$ when
\begin{equation}
x=2\eta\sim\frac{MD\,T^2}{2\pi(1-T)} .
\label{end}
\end{equation}
This is a rough scale. Above it $\ln|\det S|$ levels off, and by (\ref{capped}) few widths remain.

In a real cavity the form (\ref{tail}) also requires widths below $\hbar/t_{\rm cross}$, with $t_{\rm cross}$ the time to cross the cavity, because a state that decays faster is not scrambled first. The mean (\ref{ms}) does not rest on that form: in the step model, where one step plays the part of the crossing, it is exact for every $T_c<1$. What it does need is that $D$ and the $T_c$ stay constant over the widths that matter. If (\ref{end}) exceeds the energy over which the contacts change, the third assumption fails and the mean depends on how they vary with energy.

\textbf{Q:} Suppose I couple more strongly still. The golden-rule width grows with the coupling without limit.

\textbf{A:} The sum of all widths does. For a Hamiltonian $H-i\kappa PP^T$, where $P$ selects $M$ sites, the trace gives $\sum_n\Gamma_n=2\kappa M$. But with $\kappa$ scaled so that matching occurs at $\kappa=1$, $T=4\kappa/(1+\kappa)^2$ falls again beyond matching. The excess goes into $M$ very broad poles that split off from the rest. In (\ref{product}) a pole with $\Gamma\gg\eta$ and $\Gamma\gg|E-E_n|$ gives a factor close to one, so (\ref{ms}) describes the others.

This was tested with 200 real symmetric random matrices of size 100 and $M=2$, using poles in the central part of the band, $|E|<0.3$ on a band from $-2$ to $2$. Broad poles, with width above 1 on that scale, were counted separately.

\begin{center}
\begin{tabular}{ccccc}
$\kappa$ & broad poles & $\langle\Gamma\rangle/D$ & log & linear\\
0.5 & 0 & 0.686 & 0.700 & 0.283\\
2.0 & 2 & 0.661 & 0.685 & 0.281
\end{tabular}
\end{center}

The poles lie 2\% and 3.5\% below the logarithmic values computed from the measured $T_c$. Sampling noise and the curvature of the band can both contribute; I have not separated them. The linear estimate misses by more than a factor of two.

\section{A quantum dot in numbers}

\textbf{Q:} How much would this matter for a gated GaAs dot?

\textbf{A:} Take an area ${\cal A}=1\ \mu{\rm m}^2$, an effective mass of $0.067$ electron masses and two point contacts, each passing one mode. A two-dimensional band has $m{\cal A}/2\pi\hbar^2$ states per unit energy and spin, so
\begin{equation}
D=\frac{2\pi\hbar^2}{m{\cal A}}=7.15\ \mu{\rm eV}.
\end{equation}
At $T=0.95$ in both contacts,
\begin{align}
\Gamma_{\rm lin}&=\frac{7.146}{2\pi}\times2\times0.95=2.16\ \mu{\rm eV},\\
\langle\Gamma\rangle&=\frac{7.146}{2\pi}\times2\times2.996=6.81\ \mu{\rm eV}.
\end{align}
As times $\hbar/\Gamma$ these are 305 ps and 97 ps. With the dot held fixed and both contacts tuned together:

\begin{center}
\begin{tabular}{cccc}
$T$ & linear ($\mu$eV) & log ($\mu$eV) & ratio\\
0.10 & 0.227 & 0.240 & 1.05\\
0.50 & 1.14 & 1.58 & 1.39\\
0.90 & 2.05 & 5.24 & 2.56\\
0.95 & 2.16 & 6.81 & 3.15\\
0.99 & 2.25 & 10.5 & 4.65
\end{tabular}
\end{center}

From $T=0.90$ to $0.99$ the linear estimate rises by a tenth, and the logarithmic mean doubles.

\textbf{Q:} Is 6.81 $\mu$eV then the width of a typical resonance?

\textbf{A:} No. In a random-matrix ensemble without time-reversal symmetry, at $T=0.95$ and matrix size 80, the median was 3.9 $\mu$eV, and 71\% of the widths lay below the mean. Halving the matrix size from 80 to 40 raised the median by 1.6\%. It is still drifting at size 80: for large matrices it settles about 0.1 $\mu$eV lower, near 3.8 $\mu$eV, with 72\% of the widths below the mean. So in this ensemble even the median is well above 2.16 $\mu$eV, while the mean is raised further by the broad minority. The median, unlike the mean, depends on the symmetry class: with time-reversal symmetry it is only about 2.7 $\mu$eV.

Is $T$ constant over the widths that matter? A saddle-shaped contact has $T/(1-T)\propto e^{2\pi E/E_s}$. With a rough saddle energy $E_s=1$ meV, $1-T$ near perfect transmission changes by a factor $e$ over $E_s/2\pi\approx160\ \mu$eV. The scale (\ref{end}) is 41 $\mu$eV here, well below that, so the formula can be applied as an estimate. At $T=0.99$ the scale (\ref{end}) is about 220 $\mu$eV and exceeds it. The last row of the table is then the value for contacts whose transmission does not vary with energy, and the argument above does not justify it for this dot.

\textbf{Q:} Would I measure 6.81 $\mu$eV?

\textbf{A:} Not directly. The size, the density of $2\times10^{11}\ {\rm cm}^{-2}$ and the contacts are rough typical values for such dots, but the model treats electrons as independent. The charging energy of an isolated disc of this area is roughly 0.3 meV, some forty times $D$. Open contacts weaken charging effects, by an amount not computed here, so I can give no corrected width; the number should not be read as the width of a Coulomb-blockade peak. At 50 mK thermal smearing is 15 $\mu$eV, which leaves the poles alone but smooths the conductance over about two level spacings. With a mean width close to $D$, many resonances overlap even without it. The other effects are smaller. Dephasing with a rough time of 1 ns corresponds to 0.66 $\mu$eV, a tenth of the mean width. Zeeman splitting in the 20 mT field that breaks time-reversal symmetry is 0.5 $\mu$eV. Nonparabolicity shifts the mass, and with it $D$, by 0.8\% from the Fermi energy alone; the kinetic energy of confinement in the lowest subband is of similar size and brings the shift to roughly 1.5\%. With the saddle energy of 1 meV used above, the logarithmic width changes by 1.4\% when the energy rises by one mean width. The full values are in the numerical output.

\textbf{Q:} So if I want the early decay of a filled dot, I keep my formula, and if I want the average over its poles, I take the logarithm.

\textbf{A:} Yes, within the window where $D$ and the $T_c$ are constant, and with ``early'' read as a range of times. In the model $H-i\kappa PP^T$ a filled state first loses at the golden-rule rate $2\kappa M/N$, which is $(1+\kappa)^2$ times (\ref{lin}) at the band centre, and reaches (\ref{lin}) only after a time of order $\hbar$ over the bandwidth. At times near $\hbar/\Gamma_{\rm lin}$ a cavity with few weak channels already decays more slowly: for two channels of $T=0.1$ the step model keeps about $0.43$ of the probability instead of $0.37$. With a contact close to perfect, also check that (\ref{end}) is smaller than that window before you trust the average.

\section*{Computed values}
\begin{verbatim}
Equal spacing, kappa=0.5: T=0.8889, width/D=0.3497, linear/D=0.1415
Equal spacing, kappa=2.0: T=0.8889, width/D=0.3497, linear/D=0.1415
Random cavity: N=40, T from mean S = 0.6000, 0.9500
  mean width/D: poles 0.6226, log formula 0.6226, linear 0.2467
  mean ln|det S| at half the median width: -1.0409, from poles -1.0409
  first-step loss 0.03882, sum T/N 0.03875
T=1: mean |S_ab|^2 over its estimate D/(4 pi eta) = 0.891
T=1, N=80: widths per sample in 0.2-0.4 (phase units): 5.095, tail law 5.000
Random Hamiltonian, kappa=0.5: T=0.889, split-off poles 0.000
  width/D: poles 0.686, log 0.700, linear 0.283
Random Hamiltonian, kappa=2.0: T=0.884, split-off poles 2.000
  width/D: poles 0.661, log 0.685, linear 0.281
Linear estimate is 10% low at T = 0.193
Dot area 1.0 um2, mass ratio 0.067, density 2.0e+11 cm-2 (rough)
Level spacing per spin D = 7.146 ueV; Fermi energy 7.15 meV
Two contacts, each T: linear width (ueV), log width (ueV), ratio
  T=0.100: 0.227  0.240  1.054
  T=0.500: 1.137  1.577  1.386
  T=0.900: 2.047  5.237  2.558
  T=0.950: 2.161  6.814  3.153
  T=0.990: 2.252  10.475  4.652
  T=0.999: 2.272  15.712  6.915
Main case T=0.95: hbar/width: linear 304.6 ps, log 96.6 ps
Ensemble N=80, 200 samples: mean 6.814 ueV, median 3.863 ueV
Median at N=40: 3.926 ueV, shift 1.62 %
Fraction of widths below the mean: 0.714
Rough end of width tail 41.1 ueV; ballistic crossing energy 127.5 ueV
Part of mean width in excess of crossing energy: 0.00 %
T=1: capped mean gains 1.577 ueV per doubling of the cap
Neglected: charging energy 311 ueV (isolated disc, rough)
Neglected: thermal smearing 15.2 ueV at 50 mK
Neglected: Zeeman splitting 0.51 ueV at 20 mT
Neglected: dephasing 0.66 ueV for rough time 1 ns
Neglected: mass shift by nonparabolicity 0.83 %
Field: 4.84 flux quanta h/e in dot; cyclotron radius 3689 nm
Contacts: saddle energy 1.0 meV, mode spacing 3.0 meV (rough)
Neglected: log width changes 1.36 % when energy rises by one mean width
Neglected: transmission of next contact mode 1.2e-07
\end{verbatim}
